\section*{Why a small internal displacement changes wurtzite polarization: GaN and AlN}

\section{The displacement}

\textbf{Q.} I grow GaN and AlN for high-electron-mobility transistors. I am told that their spontaneous polarizations differ largely because of the internal parameter $u$. But $u$ is close to $3/8$ in both, and the deviation is in the third decimal. What does $u$ measure, and why compare it with $3/8$?

\textbf{A.} Let $+z$ point from a cation to the anion directly above it. That axial bond has length $uc$. The cation planes are $c/2$ apart, so each anion has one cation at relative height $-uc$ and three at $(1/2-u)c$. The mean height of these four cations, seen from the anion, is
\begin{equation}
\frac{-uc+3(1/2-u)c}{4}=\left(\frac38-u\right)c .
\label{eq:centroid}
\end{equation}
By threefold symmetry their centroid has no sideways offset. The anion therefore sits $(u-3/8)c$ above the centroid of its neighbours, whatever the ratio $c/a$. That is why $3/8$ is the natural starting point. Changing $u$ moves the whole anion sublattice rigidly against the cation sublattice.

\textbf{Q.} So how much polarization does that movement produce?

\textbf{A.} I use atomic units in the algebra, with the elementary charge $e=1$. Hold $a$ and $c$ fixed and keep the macroscopic electric field at zero. The axial Born charge of atom $\kappa$ is defined by
\begin{equation}
Z^*_\kappa=\Omega\,\frac{\partial P_z}{\partial z_\kappa},\qquad
\Omega=\frac{\sqrt3}{2}a^2c ,
\end{equation}
where $\Omega$ is the cell volume. To first order,
\begin{equation}
\Omega\,\Delta P_z=\sum_\kappa Z^*_\kappa\,\Delta z_\kappa .
\end{equation}
The cell holds two cations, equivalent by symmetry, and two equivalent anions. If the whole neutral crystal is translated, no net charge is transported and $\Delta P_z=0$. Hence $2Z^*_{\rm cat}+2Z^*_{\rm an}=0$. Write $Z^*=Z^*_{\rm cat}=-Z^*_{\rm an}$. With the cations fixed and the anions raised by $c(u-3/8)$,
\begin{align}
\Omega\,\Delta P_z&=-2Z^*c\left(u-\frac38\right),\\
\Delta P_z&=-\frac{2Z^*c\,(u-3/8)}{(\sqrt3/2)a^2c}
=-\frac{4Z^*}{\sqrt3\,a^2}\left(u-\frac38\right).
\end{align}
The displacement is proportional to $c$ and so is the volume, so $c$ cancels. The expansion is
\begin{equation}
P(u)=P(3/8)-\frac{4Z^*}{\sqrt3\,a^2}\left(u-\frac38\right)
+O\!\left[\left(u-\frac38\right)^2\right],
\label{eq:main}
\end{equation}
with $Z^*$ taken at $u=3/8$. The quadratic term is allowed because no symmetry of wurtzite exchanges positive and negative $u-3/8$.

The strength comes from the coefficient. Every anion moves in the same direction, there are two in a small cell, and each carries an effective charge of magnitude between $2e$ and $3e$ in these nitrides. Nothing averages out.

\section{Where the effective charge comes from}

\textbf{Q.} These bonds are partly covalent. Why should the moving charge be more than $2e$ rather than the smaller charge sitting on the ion?

\textbf{A.} Because electrons also flow through the bonds while the atoms move. To separate the two parts, take a crystal described by localized orbitals, with the position operator diagonal in them. Per spin, let $W$ be the sum of the $z$ coordinates of the occupied Wannier functions in a cell. A Wannier function is the zone average of Bloch functions $\psi_k=e^{ikz}u_k$, here with $k$ the component along $z$. Since $ze^{ikz}=-i\partial_k e^{ikz}$, integration by parts gives
\begin{equation}
W=\langle A_k\rangle,\qquad
A_k=i\sum_v\langle u_v|\partial_k u_v\rangle ,
\end{equation}
where $\langle\ \rangle$ is the zone average. The boundary term vanishes when $\psi_k$ is smooth and periodic in $k$.

Now raise all anions by $\lambda$. In $A_k$ keep the orbital positions at their initial values, and add the shift of the orbitals separately. If $N$ is the number of electrons of one spin on the two anions, then at $\lambda=0$
\begin{equation}
\frac{dW}{d\lambda}=N+F,\qquad F=\langle\partial_\lambda A_k\rangle .
\end{equation}
With $A_\lambda=i\sum_v\langle u_v|\partial_\lambda u_v\rangle$, the mixed second derivatives cancel in
\begin{equation}
\partial_\lambda A_k-\partial_k A_\lambda
=-2\,{\rm Im}\sum_v\langle\partial_\lambda u_v|\partial_k u_v\rangle .
\end{equation}
The average of $\partial_kA_\lambda$ is zero because $A_\lambda$ is periodic. On the right, the components of the derivatives within the occupied states give a real sum and drop out. First-order perturbation theory supplies the components along the empty states $c$:
\begin{equation}
F=-2\,{\rm Im}\left\langle\sum_{v,c}
\frac{\langle v|\partial_\lambda H|c\rangle\langle c|\partial_kH|v\rangle}
{(E_v-E_c)^2}\right\rangle .
\label{eq:flow}
\end{equation}
Each anion core has charge $+5$ and there are two spins, so
\begin{equation}
2Z^*_{\rm an}=2\cdot5-2(N+F)
\quad\Longrightarrow\quad
Z^*=(N-5)+F .
\end{equation}
Counting both spins, $N$ is also the number of electrons per anion. Thus $N-5$ is the static charge carried along, and $F$ is the dynamical charge.

\textbf{Q.} Why does the flow add to the static charge instead of opposing it?

\textbf{A.} Consider one bond as two levels at $\pm V_3$, anion lower, coupled by $V_2$. Its polarity is
\begin{equation}
\alpha=\frac{V_3}{\sqrt{V_3^2+V_2^2}} ,
\end{equation}
and a fraction $(1-\alpha)/2$ of its charge is on the cation. Stretching the bond reduces $V_2$, raises $\alpha$, and sends electrons to the anion. When the anion moves up, the axial bond below it stretches, so electrons flow up from the lower cation. The three upper bonds shorten, so electrons flow up to the upper cations. Both currents carry negative charge in the direction in which the negative ion moves. This picture leaves out the changing bond angles, which Eq.~\eqref{eq:flow} includes.

In the fully ionic limit the anion has eight electrons and nothing flows, so $Z^*=3$. With covalency the static charge falls, while the flow works against the loss. With the parameters of the model below it makes up only part of it. With much weaker hoppings it more than makes up the loss, and $Z^*$ rises slightly above $3$.

\textbf{Q.} Can you put numbers on that?

\textbf{A.} For a model crystal, yes. It has one $s$ and three $p$ orbitals per atom, with $a=3.20$~\AA\ and the ideal ratio $c/a=\sqrt{8/3}$. The $s$ and $p$ levels are $-12$ and $0$~eV on the anion, $3$ and $8$~eV on the cation. At the ideal bond length of 1.96~\AA\ the hoppings are $-2.5$~eV ($ss$), $5.0$~eV ($pp\sigma$) and $-1.5$~eV ($pp\pi$). For $sp$ the value is $3.0$~eV from $s$ to a $p$ orbital pointing along the direction of the hop, with the opposite sign from $p$ to $s$. All hoppings scale as the inverse square of distance and join anions to cations closer than $0.85a$. These are round parameters, not a fit to a nitride, and the electrons do not interact self-consistently.

Evaluating Eq.~\eqref{eq:flow} by diagonalizing $H$ on an $8\times8\times24$ mesh gives a static charge of $1.09\,e$ and a dynamical charge of $1.32\,e$:
\begin{equation}
Z^*=1.09\,e+1.32\,e=2.41\,e .
\end{equation}
More than half of the effective charge is flow. The slope is
\begin{equation}
\frac{dP}{du}=-\frac{4(2.406\,e)}{\sqrt3\,(3.20\ \text{\AA})^2}
=-0.543\ e/\text{\AA}^2 .
\end{equation}

\section{The zero of polarization}

\textbf{Q.} A spontaneous polarization needs a reference structure. Which zero does your $P$ use?

\textbf{A.} Zincblende with the same in-plane lattice constant. There each anion has tetrahedral symmetry, which permits no preferred direction, so the centre of its eight electrons lies on the anion.

To carry this zero to wurtzite, assign one quarter of each cation's core charge $+3$ to each of its four neighbouring anions. Every anion then belongs to a neutral group, whose dipole does not depend on the origin. The anion core and eight electrons placed on it have charge $5-8=-3$. By Eq.~\eqref{eq:centroid} this group has dipole $3(3/8-u)c$. If $D$ is the sum of the actual Wannier-centre heights relative to their anions, per spin and per cell, then
\begin{equation}
\Omega P=6\left(\frac38-u\right)c-2D .
\label{eq:branch}
\end{equation}
The electrons must be assigned to anions without ambiguity. In the model this is possible because hopping joins only anions to cations. States built from anion orbitals alone have mean energy at most $0$~eV, and those built from cation orbitals alone at least $3$~eV. The variational principle then puts eight bands at or below $0$ and eight at or above $3$~eV. No occupied state can lack an anion part, since its energy would be at least $3$~eV. Projection on anion orbitals therefore labels the occupied space at every $k$.

\textbf{Q.} And the other zero?

\textbf{A.} It is the layered structure with $u=1/2$, where anions lie in the cation planes. Each anion is then on a mirror plane, so $D=0$ for electrons assigned to anions, and Eq.~\eqref{eq:branch} gives
\begin{equation}
P(1/2)=-\frac{6c/8}{(\sqrt3/2)a^2c}=-\frac{\sqrt3}{2a^2}.
\end{equation}
Taking this structure as zero means subtracting $P(1/2)$:
\begin{equation}
P_{\rm layered}=P+\frac{\sqrt3}{2a^2}.
\end{equation}
The added constant is positive and can reverse the sign of the reported value. It does not contain $u$, so the slope in Eq.~\eqref{eq:main} is the same for both zeros.

\textbf{Q.} Could I use the linear formula all the way from $1/2$ to $3/8$?

\textbf{A.} Only as a rough estimate. For the model, the linear change from $3/8$ to $1/2$ is $-0.543\times0.125=-0.068\ e/\text{\AA}^2$, whereas $P(1/2)=-0.085\ e/\text{\AA}^2$ and $P(3/8)$ is negligible. The linear value is too small by a fifth of the full change. Since $P(3/8)$ is negligible, the value of $P(1/2)$ fixed by symmetry requires an average Born charge of $3\,e$ along the path, whereas the linear formula keeps the initial $2.41\,e$. In this model the increase comes from the hopping cutoff. Near $u=0.48$ the next cation above each anion comes within $0.85a$, which abruptly switches on a fifth bond and makes $P$ more negative. Without that bond, whose absence breaks the mirror symmetry of the layered structure, the model would give $-0.065\ e/\text{\AA}^2$ at $u=1/2$, and the linear value would be slightly too large, because the Born charge falls along the path.

Near $3/8$ the situation is different. I obtained finite changes from Berry phases: $D$ follows from the phases of overlaps between occupied states at neighbouring $k$ points, with the anion projection fixing the branch. For $u-3/8=0.007$ the change is $-0.00378\ e/\text{\AA}^2$, against $-0.00380\ e/\text{\AA}^2$ from the linear term. The linear term is in error by about $0.6\%$ of its own size.

\section{The role of the axial ratio}

\textbf{Q.} AlN also has a flatter cell than GaN. Is $u$ an independent cause, or does it follow $c/a$?

\textbf{A.} There is a geometric link. Suppose all four bonds have equal length. The three upper cations are $a/\sqrt3$ away in the plane, so
\begin{align}
u^2c^2&=\frac{a^2}{3}+\left(\frac12-u\right)^2c^2
=\frac{a^2}{3}+\frac{c^2}{4}-uc^2+u^2c^2,\\
u&=\frac14+\frac{a^2}{3c^2}.
\end{align}
Differentiating at fixed $a$, and using $a^2/c^2=3/8$ at the ideal ratio,
\begin{equation}
\frac{du}{d\ln c}=-\frac{2a^2}{3c^2}=-\frac14 .
\end{equation}
A flatter cell therefore favours a larger $u$. A real crystal minimizes its energy and need not keep the bonds equal, so this gives a tendency, not a prediction of $u$.

\textbf{Q.} Then does a flatter cell simply give the polarization that your $u$ term predicts?

\textbf{A.} No. Changing $c$ at fixed $u$ also redistributes electrons, because the axial bond changes length more than the other three. In the model, central differences of the Berry-phase polarization give
\begin{equation}
\left.\frac{\partial P}{\partial\ln c}\right|_{a,u}
=-0.072\ e/\text{\AA}^2 .
\end{equation}
For equal numerical changes in $u$ and $\ln c$, the response to $u$ is 7.5 times larger. But along the equal-bond line $u$ changes by only a quarter as much as $\ln c$, so the direct effect is not small.

Take $c/a=1.60$ with equal bonds, for which $u=0.3802$. Relative to the ideal structure, the two linear parts are
\begin{equation}
\underbrace{-0.00283}_{\text{from }u}
+\underbrace{0.00147}_{\text{from }c}
\approx-0.0014\ e/\text{\AA}^2 .
\end{equation}
The full Berry-phase change is $-0.00130\ e/\text{\AA}^2$. The displacement sets the sign, but the direct effect of $c$ cancels about half of it. A statement that the polarization is due to $u$ alone would be wrong by a factor of about two in this model. The size of the cancellation does not carry over to the nitrides. The model slope is $-1.16$~C/m$^2$, whereas first-principles clamped-ion values of the piezoelectric constant $e_{33}$ are roughly $-0.8$~C/m$^2$ for GaN and $-0.5$~C/m$^2$ for AlN. For the same change of shape these would cancel only about a third and a fifth of the $u$ term.

\textbf{Q.} Is there anything left at $u=3/8$ and the ideal ratio?

\textbf{A.} Symmetry permits it: wurtzite remains polar because its stacking differs from that of zincblende. The model gives less than $5\times10^{-5}\ e/\text{\AA}^2$ in size, negligible beside the changes above. That is not evidence for a small value in real nitrides, since the model omits dipoles within an atom, longer-range hopping and self-consistent fields.

\section{GaN and AlN}

\textbf{Q.} Now compare my two materials.

\textbf{A.} I use rough inputs. For GaN, $a\approx3.2$~\AA, $u-3/8\approx0.002$ and $Z^*\approx2.7\,e$. For AlN, $a\approx3.1$~\AA, $u-3/8\approx0.007$ and $Z^*\approx2.6\,e$. The displacement terms are
\begin{align}
\Delta P_{\rm GaN}&=-\frac{4(2.7)(0.002)}{\sqrt3\,(3.2)^2}
=-0.0012\ e/\text{\AA}^2,\\
\Delta P_{\rm AlN}&=-\frac{4(2.6)(0.007)}{\sqrt3\,(3.1)^2}
=-0.0044\ e/\text{\AA}^2,
\end{align}
or about $-0.02$ and $-0.07$~C/m$^2$. Their ratio separates into
\begin{equation}
\frac{\Delta P_{\rm AlN}}{\Delta P_{\rm GaN}}
=\underbrace{3.50}_{u-3/8}\times
\underbrace{0.963}_{Z^*}\times
\underbrace{1.066}_{1/a^2}\approx3.6 .
\end{equation}
The Born charges are nearly equal, and the slightly smaller one belongs to AlN. Its larger term comes from the larger displacement, not from a larger Born charge.

These are not total spontaneous polarizations. Each material also has its own $P(3/8)$ at its actual $c/a$, which requires a self-consistent calculation.

\textbf{Q.} How well must I know $u$?

\textbf{A.} In both materials a change of $0.001$ in $u$ changes $P$ by about $0.0006\ e/\text{\AA}^2$. My inputs for $u-3/8$ are rounded to the nearest $0.001$, so rounding alone leaves up to $0.0003\ e/\text{\AA}^2$ either way. That is a quarter of the GaN term but only about $7\%$ of the AlN term. The factor 3.6 is correspondingly uncertain, mainly through GaN.

\textbf{Q.} If I switch to the layered zero, does the comparison survive?

\textbf{A.} The slopes do, but a comparison of separately relaxed crystals needs care. If the rounded values of $a$ are taken as exact, the added constants are $0.0846\ e/\text{\AA}^2$ for GaN and $0.0901\ e/\text{\AA}^2$ for AlN. They differ by $0.0055\ e/\text{\AA}^2$, more than the displacement terms do, because the in-plane lattice constants differ. This difference is itself rough, since it depends strongly on how $a$ is rounded.

At a coherent interface both layers share one $a$. The constant is then common to both and cancels from the polarization difference, which is what fixes the bound interface charge. The strain needed to match the layers also changes $c$, $u$ and $P(3/8)$, so the two free-crystal values above cannot just be subtracted to predict your electron density.

\textbf{Q.} You assumed zero electric field. What if the film is insulating and its surfaces are not compensated?

\textbf{A.} Then the displacement creates a field that polarizes the electrons in the opposite direction. Let $\Delta P_0$ be the zero-field change calculated above and $\varepsilon_\infty$ the electronic dielectric constant along $z$. With no free charge the change in electric displacement vanishes, so in Gaussian atomic units $E=-4\pi\Delta P$. For a linear electronic response,
\begin{equation}
\Delta P=\Delta P_0+\frac{\varepsilon_\infty-1}{4\pi}E
=\Delta P_0-(\varepsilon_\infty-1)\Delta P
\quad\Longrightarrow\quad
\Delta P=\frac{\Delta P_0}{\varepsilon_\infty}.
\end{equation}
This holds for a prescribed displacement, and only in a film thin enough to stay free of mobile charge. With $\varepsilon_\infty\approx5$, the displacement terms above would give fields of about 4~MV/cm in GaN and 16~MV/cm in AlN, comparable to or above the breakdown fields. The voltage across the film would equal the band gap at a thickness of about 8~nm in GaN and 4~nm in AlN. In thicker films, charge transferred between the surfaces reduces the field, and the formula no longer applies. If the ions may also respond to the field, $u$ itself changes. The spontaneous polarization used as a material constant is the zero-field quantity, and the dielectric response of the device layers is then added separately.
